# Higher beam voltage spreads proximity exposure but does not eliminate it: verification in Python

```python
# RESULT UNDER TEST: raising the beam energy in electron-beam lithography
# narrows forward scattering and widens the backscattered background, while
# eta = (resist energy from returning electrons)/(resist energy, first pass)
# stays nearly constant. Lengths of the background follow the electron range.
# Symbols (atomic units inside): E energy, Z atomic number, n atomic density,
# J mean excitation energy, mu inverse screening length, delta = mu^2/(8E).
# Model: Yukawa-Born elastic scattering, continuous Bethe energy loss,
# nonrelativistic electrons; for eta, a thin resist crossed in straight lines.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.special import expi

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
REST = const.m_e * const.c**2 / const.e
rng = np.random.default_rng(20)
CUT = 0.05          # electrons are followed down to this fraction of E0
MIN_COS = 0.05      # caps the resist path at 1/MIN_COS thicknesses
GAMMA = np.sqrt(np.e / 2)


class Material:
    def __init__(self, Z, density_A3, J_eV):
        self.Z, self.n, self.J = Z, density_A3 * BOHR**3, J_eV / HARTREE
        self.mu = Z**(1 / 3) / (9 * np.pi**2 / 128)**(1 / 3)

    def delta(self, E):
        return self.mu**2 / (8 * E)

    def sigma(self, E):
        d = self.delta(E)
        return np.pi * self.Z**2 / (4 * E**2 * d * (1 + d))

    def log_transport(self, E):
        d = self.delta(E)
        return np.log((1 + d) / d) - 1 / (1 + d)

    def sigma_transport(self, E):
        return np.pi * self.Z**2 / (2 * E**2) * self.log_transport(E)

    def sigma_sin2(self, E):
        a = 2 * self.delta(E)
        tail = 2 + 2 * a / (2 + a) - 2 * a * np.log((2 + a) / a)
        return (np.pi * self.Z**2 / (2 * E**2)
                * (2 * self.log_transport(E) - tail))

    def log_bethe(self, E):
        return np.log(GAMMA * E / self.J)

    def stopping(self, E):
        return 2 * np.pi * self.n * self.Z / E * self.log_bethe(E)

    def exponent(self, E):
        return self.Z * self.log_transport(E) / (4 * self.log_bethe(E))

    def range_table(self, E0):
        energies = np.linspace(CUT * E0, E0, 4000)
        path = cumulative_trapezoid(1 / self.stopping(energies),
                                    energies, initial=0)
        return energies, path


def scatter(u, v, w, delta):
    """Sample the screened law and rotate the unit direction vectors."""
    p = rng.random(u.size)
    x = 2 * delta * p / (1 + delta - p)
    c = 1 - x
    s = np.sqrt(np.maximum(x * (2 - x), 0))
    phi = 2 * np.pi * rng.random(u.size)
    s1, s2 = s * np.cos(phi), s * np.sin(phi)
    sign = np.copysign(1.0, w)
    a = -1 / (sign + w)
    b = u * v * a
    return (s1 * (1 + sign * u * u * a) + s2 * b + c * u,
            s1 * sign * b + s2 * (sign + v * v * a) + c * v,
            -s1 * sign * u - s2 * v + c * w)


def forward_run(mat, E, thickness, count):
    """Lateral radii after a fixed path length at constant energy."""
    x, y, u, v = (np.zeros(count) for _ in range(4))
    w, left = np.ones(count), np.full(count, thickness)
    mean_path = 1 / (mat.n * mat.sigma(E))
    radii = []
    while x.size:
        flight = rng.exponential(mean_path, x.size)
        step = np.minimum(flight, left)
        x, y = x + u * step, y + v * step
        done = flight >= left
        radii.append(np.hypot(x[done], y[done]))
        left = left - step
        k = ~done
        x, y, u, v, w, left = (q[k] for q in (x, y, u, v, w, left))
        u, v, w = scatter(u, v, w, mat.delta(E))
    return np.concatenate(radii)


def memory_run(mat, E0, fraction, count):
    """Mean direction cosine on slowing to fraction*E0, infinite medium."""
    energies, path = mat.range_table(E0)
    target = np.interp(fraction * E0, energies, path)
    u, v, w = np.zeros(count), np.zeros(count), np.ones(count)
    rest = np.full(count, path[-1])
    total = 0.0
    while u.size:
        E = np.interp(rest, path, energies)
        rest = rest - rng.exponential(1, u.size) / (mat.n * mat.sigma(E))
        k = rest > target
        total += w[~k].sum()
        u, v, w, rest = u[k], v[k], w[k], rest[k]
        u, v, w = scatter(u, v, w, mat.delta(np.interp(rest, path, energies)))
    return total / count


def substrate_run(mat, E0, count):
    """Exit x, y, energy and |cosine| of electrons leaving a half space."""
    energies, path = mat.range_table(E0)
    x, y, z, u, v = (np.zeros(count) for _ in range(5))
    w, rest = np.ones(count), np.full(count, path[-1])
    exits = []
    while x.size:
        E = np.interp(rest, path, energies)
        step = rng.exponential(1, x.size) / (mat.n * mat.sigma(E))
        step = np.minimum(step, rest)
        z_new = z + w * step
        out = z_new < 0
        if out.any():
            d = -z[out] / w[out]
            exits.append(np.array([
                x[out] + u[out] * d, y[out] + v[out] * d,
                np.interp(rest[out] - d, path, energies), -w[out]]))
        x, y, z, rest = x + u * step, y + v * step, z_new, rest - step
        k = (~out) & (z < rest)     # deeper electrons can never return
        x, y, z, u, v, w, rest = (q[k] for q in (x, y, z, u, v, w, rest))
        u, v, w = scatter(u, v, w, mat.delta(np.interp(rest, path, energies)))
    return np.concatenate(exits, axis=1), path[-1]


def resist_weights(resist, E0, exits):
    ratio = resist.stopping(exits[2]) / resist.stopping(E0)
    return ratio / np.maximum(exits[3], MIN_COS)


substrate = Material(14, 0.05, 170.0)
resist = Material(6, 0.05, 70.0)
heavy = Material(32, 0.05, 350.0)
beam_eV = np.array([12500.0, 25000.0, 50000.0])
thick_A, disc_A, period_A = 1000.0, 10000.0, 1000.0
thickness = thick_A / BOHR
COUNT, COUNT_FWD = 24000, 200000
rows = {}


def keep(label, value):
    rows.setdefault(label, []).append(value)


for E0 in beam_eV / HARTREE:
    # closed cross sections against angular quadrature of the Born law
    for mat in (substrate, resist):
        def born(th, f):
            q2 = 8 * E0 * np.sin(th / 2)**2
            return (2 * np.pi * np.sin(th) * f(th)
                    * 4 * mat.Z**2 / (q2 + mat.mu**2)**2)
        for f, closed in ((lambda th: 1.0, mat.sigma(E0)),
                          (lambda th: 2 * np.sin(th / 2)**2,
                           mat.sigma_transport(E0)),
                          (lambda th: np.sin(th)**2, mat.sigma_sin2(E0))):
            edges = [0, 0.05, 0.5, np.pi]
            number = sum(quad(born, a, b, args=(f,), epsabs=0,
                              epsrel=1e-9, limit=200)[0]
                         for a, b in zip(edges[:-1], edges[1:]))
            assert abs(number / closed - 1) < 1e-6

    # forward scattering: simulation against direction-correlation result
    radii = forward_run(resist, E0, thickness, COUNT_FWD)
    r2 = radii**2
    k1 = resist.n * resist.sigma_transport(E0)
    kappa = resist.n * resist.sigma_sin2(E0)
    full = quad(lambda s: 2 * (2 / 3) * (1 - np.exp(-1.5 * kappa * s))
                * (1 - np.exp(-k1 * (thickness - s))) / k1,
                0, thickness)[0]
    thin = kappa * thickness**3 / 3
    assert abs(r2.mean() - full) < 5 * r2.std() / np.sqrt(COUNT_FWD)
    assert abs(thin / full - 1) < 0.05
    keep("Mean collisions in resist",
         resist.n * resist.sigma(E0) * thickness)
    keep("Forward rms, thin formula (A)", np.sqrt(thin) * BOHR)
    keep("Forward rms, simulated (A)", np.sqrt(r2.mean()) * BOHR)
    keep("Forward 90% radius (A)", np.quantile(radii, 0.9) * BOHR)

    # loss of direction while slowing to 80% of the beam energy
    memory = np.exp(-quad(lambda E: substrate.exponent(E) / E,
                          0.8 * E0, E0)[0])
    sampled = memory_run(substrate, E0, 0.8, 20000)
    assert abs(memory - sampled) < 0.018
    keep("Transport log L1", substrate.log_transport(E0))
    keep("Bethe log LB", substrate.log_bethe(E0))
    keep("Exponent g", substrate.exponent(E0))
    keep("Mean cosine at 0.8E, formula", memory)
    keep("Mean cosine at 0.8E, simulated", sampled)

    # backscattering from the half space
    exits, length = substrate_run(substrate, E0, COUNT)
    scale = substrate.J / GAMMA
    closed_range = (scale**2 / (2 * np.pi * substrate.n * substrate.Z)
                    * (expi(2 * np.log(E0 / scale))
                       - expi(2 * np.log(CUT * E0 / scale))))
    assert abs(length / closed_range - 1) < 1e-4
    weight = resist_weights(resist, E0, exits)
    eta = weight.sum() / COUNT
    radius = np.hypot(exits[0], exits[1])
    beta = np.sqrt((weight * radius**2).sum() / weight.sum())
    keep("Substrate range R (A)", length * BOHR)
    keep("Return radius, dose rms (A)", beta * BOHR)
    keep("Return radius, dose rms (um)", beta * BOHR * 1e-4)
    keep("Return radius / R", beta / length)
    keep("Return dose share inside 0.25R",
         weight[radius < 0.25 * length].sum() / weight.sum())
    keep("Returned electron fraction", exits.shape[1] / COUNT)
    keep("Returned kinetic energy fraction", exits[2].sum() / (COUNT * E0))
    keep("eta (= wide-pad background)", eta)
    keep("eta sampling error",
         np.sqrt((weight**2).sum() / COUNT - eta**2) / np.sqrt(COUNT))
    keep("Background at disc centre",
         weight[radius * BOHR < disc_A].sum() / COUNT)

    # equal lines and gaps: sum the background over the exposed lines;
    # forward spreading into the gaps, which lowers the contrast, is left out
    phase = (exits[0] * BOHR / period_A + 0.25) % 1.0
    line = weight[phase < 0.5].sum() / COUNT
    gap = weight[phase >= 0.5].sum() / COUNT
    contrast = (1 + line - gap) / (1 + line + gap)
    assert abs(contrast - 1 / (1 + eta)) < 0.05
    keep("Grating contrast, summed", contrast)
    keep("Grating contrast, 1/(1+eta)", 1 / (1 + eta))
    keep("Resist stopping (eV/A)", resist.stopping(E0) * HARTREE / BOHR)

# comparison between voltages
R = rows["Substrate range R (A)"]
B = rows["Return radius, dose rms (A)"]
etas = rows["eta (= wide-pad background)"]
energy_back = rows["Returned kinetic energy fraction"]
share = rows["Return dose share inside 0.25R"]
core = rows["Forward 90% radius (A)"]
disc = rows["Background at disc centre"]
assert core[0] > 3 * core[2]
assert R[2] > 10 * R[0]
assert abs((B[2] / B[0]) / (R[2] / R[0]) - 1) < 0.15
assert max(share) - min(share) < 0.10
assert max(etas) / min(etas) < 1.25
assert max(energy_back) / min(energy_back) < 1.25
assert disc[2] < 0.3 * disc[0]

# control: a heavier substrate must change eta at the same voltage
E_mid = beam_eV[1] / HARTREE
heavy_exits, _ = substrate_run(heavy, E_mid, 8000)
eta_heavy = resist_weights(resist, E_mid, heavy_exits).sum() / 8000
assert eta_heavy > 1.3 * etas[1]

print("Substrate: Z, n (1/A^3), J (eV):", substrate.Z,
      round(substrate.n / BOHR**3, 4), round(substrate.J * HARTREE, 1))
print("Resist: Z, n (1/A^3), J (eV):", resist.Z,
      round(resist.n / BOHR**3, 4), round(resist.J * HARTREE, 1))
print("Resist thickness (A):", thick_A)
print("Disc radius (A):", disc_A)
print("Grating period (A):", period_A)
print("Electrons per run, substrate / forward:", COUNT, COUNT_FWD)
print("Columns, beam energy (eV):", *[f"{e:.0f}" for e in beam_eV])
for label, values in rows.items():
    print(label + ":", *[f"{value:.4g}" for value in values])
print("Ratios, highest to lowest beam energy:")
print("  forward rms (formula):",
      f"{rows['Forward rms, thin formula (A)'][2] / rows['Forward rms, thin formula (A)'][0]:.3f}")
print("  forward 90% radius:", f"{core[2] / core[0]:.3f}")
print("  substrate range:", f"{R[2] / R[0]:.2f}")
print("  return radius:", f"{B[2] / B[0]:.2f}")
print("  eta:", f"{etas[2] / etas[0]:.3f}")
print("  disc background:", f"{disc[2] / disc[0]:.3f}")
stop = rows["Resist stopping (eV/A)"]
print("  incident charge for equal first-pass dose:",
      f"{stop[0] / stop[2]:.2f}")
print("Control: Z, J (eV):", heavy.Z, round(heavy.J * HARTREE, 1))
print("Control eta at middle beam energy:", f"{eta_heavy:.3f}")
for e in (50000.0, 100000.0):
    print(f"Relativistic factor on g at {e:.0f} eV:",
          f"{1 / (1 + e / (2 * REST)):.3f}")
print("verified")
```

Running it gives:

```
Substrate: Z, n (1/A^3), J (eV): 14 0.05 170.0
Resist: Z, n (1/A^3), J (eV): 6 0.05 70.0
Resist thickness (A): 1000.0
Disc radius (A): 10000.0
Grating period (A): 1000.0
Electrons per run, substrate / forward: 24000 200000
Columns, beam energy (eV): 12500 25000 50000
Mean collisions in resist: 1.635 0.8178 0.409
Forward rms, thin formula (A): 109.4 58.51 31.04
Forward rms, simulated (A): 108.5 58.13 30.63
Forward 90% radius (A): 154.7 70.28 29.4
Transport log L1: 5.21 5.902 6.594
Bethe log LB: 4.451 5.144 5.837
Exponent g: 4.097 4.015 3.953
Mean cosine at 0.8E, formula: 0.3994 0.4071 0.4131
Mean cosine at 0.8E, simulated: 0.4041 0.408 0.4204
Substrate range R (A): 2.202e+04 7.447e+04 2.583e+05
Return radius, dose rms (A): 7316 2.518e+04 9.217e+04
Return radius, dose rms (um): 0.7316 2.518 9.217
Return radius / R: 0.3323 0.3381 0.3568
Return dose share inside 0.25R: 0.3905 0.3725 0.3234
Returned electron fraction: 0.1625 0.1587 0.1494
Returned kinetic energy fraction: 0.1002 0.09841 0.08997
eta (= wide-pad background): 0.4699 0.4657 0.4532
eta sampling error: 0.009557 0.009897 0.01003
Background at disc centre: 0.3991 0.06523 0.007579
Grating contrast, summed: 0.6812 0.6826 0.6924
Grating contrast, 1/(1+eta): 0.6803 0.6822 0.6881
Resist stopping (eV/A): 0.1669 0.0943 0.05257
Ratios, highest to lowest beam energy:
  forward rms (formula): 0.284
  forward 90% radius: 0.190
  substrate range: 11.73
  return radius: 12.60
  eta: 0.964
  disc background: 0.019
  incident charge for equal first-pass dose: 3.18
Control: Z, J (eV): 32 350.0
Control eta at middle beam energy: 0.855
Relativistic factor on g at 50000 eV: 0.953
Relativistic factor on g at 100000 eV: 0.911
verified
```
